# Helium and neon Lamb shieldings and the self-interaction error: test program

```python
# Result under test: the shielding of a closed-shell atom is
#   sigma = (alpha^2/3) * <sum_i 1/r_i>,
# and a functional's shielding error is -(alpha^2/3) d(energy error)/dZ.
# In helium the exchange-only LDA error is self-interaction; its force
# error is separated into parts inside and outside a chosen radius.
# Atomic units: r radius, u = r*R(r), P = 4*pi*r^2*n, n electron density,
# Z nuclear charge. Shieldings are in ppm.
import math
import numpy as np
from numpy.polynomial import legendre as leg
from scipy import constants as const
from scipy.linalg import eigh
from pyscf import gto, scf as gscf, dft
from pyscf.dft import libxc

PPM = const.fine_structure**2 / 3 * 1e6

# ---------- radial finite elements ----------
edges = np.array([0, 0.1, 0.25, 0.5, 1, 1.75, 3, 5, 8, 12, 18.0])
degree, nquad = 10, 14
x, wx = leg.leggauss(nquad)
nodes = -np.cos(np.pi * np.arange(degree + 1) / degree)
coef = np.linalg.inv(leg.legvander(nodes, degree))
shape = leg.legvander(x, degree) @ coef
dshape = leg.legvander(x, degree - 1) @ leg.legder(coef)
nel = len(edges) - 1
r = np.zeros(nel * nquad)
w = np.zeros_like(r)
B = np.zeros((len(r), nel * degree + 1))
dB = np.zeros_like(B)
for e in range(nel):
    half = (edges[e + 1] - edges[e]) / 2
    q = slice(e * nquad, (e + 1) * nquad)
    b = slice(e * degree, (e + 1) * degree + 1)
    r[q] = edges[e] + half * (x + 1)
    w[q] = half * wx
    B[q, b] = shape
    dB[q, b] = dshape / half
B, dB = B[:, 1:-1].copy(), dB[:, 1:-1].copy()   # u = 0 at both ends


def mat(f):
    return B.T @ ((w * f)[:, None] * B)


S = mat(np.ones_like(r))
D2 = dB.T @ (w[:, None] * dB)
NUC = mat(1 / r)
KIN = {l: 0.5 * (D2 + l * (l + 1) * mat(1 / r**2)) for l in (0, 1)}
# Multipole kernels r_<^k / r_>^(k+1) from the radial Poisson equation
KER = {}
for k in (0, 1, 2):
    Br = B / r[:, None]
    green = np.linalg.solve(D2 + k * (k + 1) * mat(1 / r**2), Br.T)
    KER[k] = ((2 * k + 1) * Br @ green
              + np.outer(r**k, r**k) / edges[-1]**(2 * k + 1))
# exchange weights for orbital l with a filled shell lb: (k, weight)
XW = {(0, 0): [(0, 1.0)], (0, 1): [(1, 1.0)],
      (1, 0): [(1, 1 / 3)], (1, 1): [(0, 1.0), (2, 0.4)]}


def functional(code, P, dP):
    """Energy, density derivative, and 2*v_sigma*n' of a libxc functional."""
    n = P / (4 * np.pi * r**2)
    if 'PBE' in code:
        dn = (dP - 2 * P / r) / (4 * np.pi * r**2)
        zero = np.zeros_like(n)
        exc, v = libxc.eval_xc(code, np.array([n, dn, zero, zero]),
                               spin=0, deriv=1)[:2]
        return np.sum(w * P * exc), v[0], 2 * v[1] * dn
    exc, v = libxc.eval_xc(code, n, spin=0, deriv=1)[:2]
    return np.sum(w * P * exc), v[0], np.zeros_like(n)


def solve_atom(Z, shells, method, cut=None):
    """Self-consistent closed-shell atom; shells = [(l, number of shells)]."""
    screen = (Z - 1) * (1 - np.exp(-r * Z**(1 / 3))) / r
    fock = {l: KIN[l] - Z * NUC + mat(screen) for l, _ in shells}
    P_old = np.zeros_like(r)
    for _ in range(250):
        orbs = []
        for l, count in shells:
            c = eigh(fock[l], S, subset_by_index=[0, count - 1])[1]
            orbs += [(l, c[:, i], B @ c[:, i], dB @ c[:, i])
                     for i in range(count)]
        P = sum(2 * (2 * l + 1) * u**2 for l, c, u, du in orbs)
        dP = sum(4 * (2 * l + 1) * u * du for l, c, u, du in orbs)
        VH = KER[0] @ (w * P)
        EH = 0.5 * np.sum(w * P * VH)
        X = {}
        if method == 'HF':
            for l, _ in shells:
                X[l] = np.zeros_like(S)
                for lb, cb, ub, dub in orbs:
                    A = (w * ub)[:, None] * B
                    for k, weight in XW[l, lb]:
                        X[l] -= weight * A.T @ KER[k] @ A
            Exc = 0.5 * sum(2 * (2 * l + 1) * c @ X[l] @ c
                            for l, c, u, du in orbs)
        else:
            g = np.zeros_like(r)
            if method == 'SIC':          # two-electron atom only
                Ec, vc, g = functional(',VWN', P, dP)
                n_one = P / (8 * np.pi * r**2)
                e1, v1 = libxc.eval_xc(',VWN', (n_one, 0 * n_one),
                                       spin=1, deriv=1)[:2]
                v = -VH / 2 + vc - v1[0][:, 0]
                Exc = -EH / 2 + Ec - np.sum(w * P * e1)
            elif method in ('inside', 'outside'):
                err = functional('LDA,', P, dP)[1] + VH / 2
                pick = np.minimum if method == 'inside' else np.maximum
                v = -VH / 2 + np.interp(pick(r, cut), r, err)
                Exc = np.nan             # potential only, no energy
            else:
                Exc, v, g = functional(method, P, dP)
            G = B.T @ ((w * g)[:, None] * dB)
            M = mat(v - 2 * g / r) + G + G.T
            X = {l: M for l, _ in shells}
        if np.max(np.abs(P - P_old)) < 1e-9:
            one = sum(2 * (2 * l + 1) * c @ (KIN[l] - Z * NUC) @ c
                      for l, c, u, du in orbs)
            inv = np.sum(w * P / r)
            return dict(E=one + EH + Exc, Exc=Exc, EH=EH, VH=VH, P=P, dP=dP,
                        orbs=orbs, inv=inv, sigma=PPM * inv)
        P_old = P
        J = mat(VH)
        for l, _ in shells:
            fock[l] = 0.5 * fock[l] + 0.5 * (KIN[l] - Z * NUC + J + X[l])
    raise RuntimeError('no self-consistency: %s Z=%s' % (method, Z))


# ---------- correlated helium: s^i t^j u^k exp(-zeta s) ----------
# s = r1+r2, t = r1-r2, u = r12; volume weight u(s^2-t^2)
def correlated_helium(order, zeta=1.8):
    basis = [(i, j, k) for i in range(order + 1)
             for j in range(0, order + 1, 2)
             for k in range(order + 1) if i + j + k <= order]

    def integral(a, b, c):
        m = a + b + c + 2
        return (math.factorial(m) / (2 * zeta)**(m + 1)
                / ((b + 1) * (b + c + 2)))

    def bracket(f, g, weight):
        total = 0.0
        for cf, pf in f:
            for cg, pg in g:
                if cf and cg:
                    for cw, pw in weight:
                        total += cf * cg * cw * integral(
                            pf[0] + pg[0] + pw[0], pf[1] + pg[1] + pw[1],
                            pf[2] + pg[2] + pw[2])
        return total

    vol = [(1, (2, 0, 1)), (-1, (0, 2, 1))]
    w_su = [(1, (1, 0, 2)), (-1, (1, 2, 0))]
    w_tu = [(1, (2, 1, 0)), (-1, (0, 1, 2))]
    w_nuc = [(4, (1, 0, 1))]
    w_ee = [(1, (2, 0, 0)), (-1, (0, 2, 0))]
    F = [[(1.0, p)] for p in basis]
    Fs = [[(i, (i - 1, j, k)), (-zeta, (i, j, k))] for i, j, k in basis]
    Ft = [[(j, (i, j - 1, k))] for i, j, k in basis]
    Fu = [[(k, (i, j, k - 1))] for i, j, k in basis]
    size = len(basis)
    N, H0, V = (np.zeros((size, size)) for _ in range(3))
    for p in range(size):
        for q in range(p + 1):
            N[p, q] = bracket(F[p], F[q], vol)
            V[p, q] = bracket(F[p], F[q], w_nuc)
            H0[p, q] = (bracket(Fs[p], Fs[q], vol)
                        + bracket(Ft[p], Ft[q], vol)
                        + bracket(Fu[p], Fu[q], vol)
                        + bracket(Fu[p], Fs[q], w_su)
                        + bracket(Fu[q], Fs[p], w_su)
                        + bracket(Fu[p], Ft[q], w_tu)
                        + bracket(Fu[q], Ft[p], w_tu)
                        + bracket(F[p], F[q], w_ee))
            for A in (N, V, H0):
                A[q, p] = A[p, q]
    d = 1 / np.sqrt(np.diag(N))
    N, H0, V = (A * np.outer(d, d) for A in (N, H0, V))

    def ground(Z):
        e, c = eigh(H0 - Z * V, N)
        return e[0], c[:, 0] @ V @ c[:, 0]

    E, inv = ground(2.0)
    slope = (ground(2.01)[0] - ground(1.99)[0]) / 0.02
    return E, inv, slope, size


E4, inv4, _, _ = correlated_helium(4)
E_ref, inv_ref, slope_ref, nref = correlated_helium(5)
ref = PPM * inv_ref
assert E_ref < E4
assert abs(PPM * (inv_ref - inv4)) < 0.005
assert abs(slope_ref + inv_ref) < 1e-3
assert abs(ref - 59.94) < 0.005

# ---------- atoms, with energy-derivative tests ----------
SHELLS = {'He': [(0, 1)], 'Ne': [(0, 2), (1, 1)]}
CHARGE = {'He': 2.0, 'Ne': 10.0}
CODES = {'HF': 'HF', 'LDA': 'LDA,VWN', 'PBE': 'PBE,PBE',
         'LDAx': 'LDA,', 'PBEx': 'PBE,'}
h = 0.05
res, near = {}, {}
for atom in SHELLS:
    for name, code in CODES.items():
        res[atom, name] = solve_atom(CHARGE[atom], SHELLS[atom], code)
    for name in ('HF', 'LDA', 'PBE'):
        pair = [solve_atom(CHARGE[atom] + s * h, SHELLS[atom], CODES[name])
                for s in (-1, 1)]
        near[atom, name] = pair
        slope = (pair[1]['E'] - pair[0]['E']) / (2 * h)
        assert abs(slope + res[atom, name]['inv']) < 2e-3, (atom, name)

# ---------- independent Gaussian-basis calculations ----------
gauss_dev = 0.0
for atom, ns, npp in (('He', 18, 0), ('Ne', 21, 12)):
    bas = ([[0, [0.1 * 2.2**k, 1.0]] for k in range(ns)]
           + [[1, [0.1 * 2.2**k, 1.0]] for k in range(npp)])
    mol = gto.M(atom=atom + ' 0 0 0', basis={atom: bas}, verbose=0)
    rinv = mol.intor('int1e_rinv')
    for name in ('HF', 'LDA', 'PBE'):
        if name == 'HF':
            mf = gscf.RHF(mol)
        else:
            mf = dft.RKS(mol)
            mf.xc = CODES[name]
        mf.conv_tol = 1e-9
        energy = mf.kernel()
        inv = np.sum(mf.make_rdm1() * rinv)
        # tolerances cover the finite Gaussian basis and molecular grid
        assert abs(energy - res[atom, name]['E']) < 1e-3, (atom, name)
        assert abs(inv / res[atom, name]['inv'] - 1) < 2e-4, (atom, name)
        gauss_dev = max(gauss_dev, abs(PPM * inv - res[atom, name]['sigma']))

# ---------- Lamb prefactor: sum of diamagnetic current rings, SI ----------
a0 = const.physical_constants['Bohr radius'][0]
he = res['He', 'HF']
xt, wt = leg.leggauss(24)
theta, wtheta = np.pi * (xt + 1) / 2, np.pi * wt / 2
R_si = (r * a0)[:, None]
rho = R_si * np.sin(theta)
n_si = (he['P'] / (4 * np.pi * r**2) / a0**3)[:, None]
current_density = const.e**2 / (2 * const.m_e) * n_si * rho   # per tesla
area = (w * a0)[:, None] * R_si * wtheta
ring_field = const.mu_0 * current_density * area * rho**2 / (2 * R_si**3)
sigma_rings = 1e6 * ring_field.sum()
assert abs(sigma_rings - he['sigma']) < 1e-4

# ---------- first-order error from the exchange-energy error ----------
def exchange_error(state, code):
    return functional(code, state['P'], state['dP'])[0] - state['Exc']


def pair_self_interaction(state, index):
    """LDA-exchange self-interaction energy of a doubly filled s orbital."""
    l, c, u, du = state['orbs'][index]
    P, dP = 2 * u**2, 4 * u * du
    hartree = 0.5 * np.sum(w * P * (KER[0] @ (w * P)))
    return functional('LDA,', P, dP)[0] + hartree / 2


def shielding_from(atom, energy):
    lo, hi = near[atom, 'HF']
    return -PPM * (energy(hi) - energy(lo)) / (2 * h)


first, actual = {}, {}
for atom in SHELLS:
    for name in ('LDAx', 'PBEx'):
        first[atom, name] = shielding_from(
            atom, lambda s: exchange_error(s, CODES[name]))
        actual[atom, name] = (res[atom, name]['sigma']
                              - res[atom, 'HF']['sigma'])
assert abs(first['He', 'LDAx'] / actual['He', 'LDAx'] - 1) < 0.15
assert abs(first['Ne', 'LDAx'] / actual['Ne', 'LDAx'] - 1) < 0.25
# helium: whole exchange error equals the orbital self-interaction
si_he = pair_self_interaction(he, 0)
assert abs(si_he - exchange_error(he, 'LDA,')) < 1e-7
ne_1s = shielding_from('Ne', lambda s: pair_self_interaction(s, 0))
ne_2s = shielding_from('Ne', lambda s: pair_self_interaction(s, 1))

# ---------- hydrogenic limit ----------
a_si = 5 / 8 - (0.75 * (3 / np.pi)**(1 / 3) * (2 / np.pi)**(4 / 3)
                * 27 * np.pi / 64)
limit = -PPM * a_si
ion_error = (solve_atom(20.0, [(0, 1)], 'LDA,')['sigma']
             - solve_atom(20.0, [(0, 1)], 'HF')['sigma'])
assert abs(ion_error - limit) < 0.03
assert abs(ne_1s - limit) < 0.1

# ---------- where the faulty helium force acts ----------
R_cut = 0.5
inside = solve_atom(2.0, [(0, 1)], 'inside', R_cut)['sigma'] - he['sigma']
outside = solve_atom(2.0, [(0, 1)], 'outside', R_cut)['sigma'] - he['sigma']
total = actual['He', 'LDAx']
assert inside > 0 > outside
assert abs(inside + outside - total) < 0.3   # second-order cross term
err = functional('LDA,', he['P'], he['dP'])[1] + he['VH'] / 2
slope = np.gradient(err, r)
i = int(np.argmax(slope < 0))
r_cross = r[i - 1] + (r[i] - r[i - 1]) * slope[i - 1] / (slope[i - 1] - slope[i])
assert 0.25 < r_cross < 1.0
dens = PPM * w * (res['He', 'LDAx']['P'] - he['P']) / r
parts = [dens[r < 0.5].sum(), dens[(r > 0.5) & (r < 1)].sum(),
         dens[r > 1].sum()]

sic = solve_atom(2.0, [(0, 1)], 'SIC')
assert abs(sic['sigma'] - ref) < abs(res['He', 'LDA']['sigma'] - ref)

# ---------- output ----------
print('alpha^2/3 = %.6f ppm bohr' % PPM)
print('He correlated reference, %d terms:' % nref)
print('  E = %.6f hartree' % E_ref)
print('  <sum 1/r> = %.5f 1/bohr' % inv_ref)
print('  sigma = %.3f ppm' % ref)
print('  change from smaller basis = %.5f ppm' % (PPM * (inv_ref - inv4)))
for atom in SHELLS:
    print(atom + ': E/hartree, <sum 1/r>/(1/bohr), sigma/ppm')
    for name in CODES:
        s = res[atom, name]
        print('  %-4s %.5f  %.5f  %.3f' % (name, s['E'], s['inv'], s['sigma']))
print('He sigma minus reference (ppm):')
for name in CODES:
    print('  %-4s %+.3f' % (name, res['He', name]['sigma'] - ref))
print('  SIC-LDA %+.3f (sigma %.3f ppm)' % (sic['sigma'] - ref, sic['sigma']))
print('Ne sigma minus HF (ppm):')
for name in ('LDA', 'PBE', 'LDAx', 'PBEx'):
    print('  %-4s %+.3f' % (name, res['Ne', name]['sigma']
                            - res['Ne', 'HF']['sigma']))
print('Exchange-only error: first order, actual (ppm)')
for key in first:
    print('  %s %s %+.3f %+.3f' % (*key, first[key], actual[key]))
print('He LDA-exchange self-interaction = %.5f hartree' % si_he)
print('Hydrogenic coefficient a = %.5f hartree' % a_si)
print('Hydrogenic limit = %+.3f ppm' % limit)
print('Two-electron ion, Z=20: error = %+.3f ppm' % ion_error)
print('Ne 1s2 self-interaction part = %+.3f ppm' % ne_1s)
print('Ne 2s2 self-interaction part = %+.3f ppm' % ne_2s)
print('Ne remaining part = %+.3f ppm' % (first['Ne', 'LDAx'] - ne_1s - ne_2s))
print('He force error changes sign at r = %.2f bohr' % r_cross)
print('He force error inside %.1f bohr: %+.3f ppm' % (R_cut, inside))
print('He force error outside %.1f bohr: %+.3f ppm' % (R_cut, outside))
print('He LDAx density error, r<0.5 bohr: %+.3f ppm' % parts[0])
print('He LDAx density error, 0.5-1 bohr: %+.3f ppm' % parts[1])
print('He LDAx density error, r>1 bohr: %+.3f ppm' % parts[2])
print('He HF sigma from current rings = %.3f ppm' % sigma_rings)
print('Largest radial-Gaussian difference = %.5f ppm' % gauss_dev)
print('all tests passed')
```

It prints:

```
alpha^2/3 = 17.750451 ppm bohr
He correlated reference, 34 terms:
  E = -2.903716 hartree
  <sum 1/r> = 3.37660 1/bohr
  sigma = 59.936 ppm
  change from smaller basis = 0.00138 ppm
He: E/hartree, <sum 1/r>/(1/bohr), sigma/ppm
  HF   -2.86168  3.37456  59.900
  LDA  -2.83484  3.31278  58.803
  PBE  -2.89293  3.36473  59.725
  LDAx -2.72364  3.28423  58.297
  PBEx -2.85204  3.35975  59.637
Ne: E/hartree, <sum 1/r>/(1/bohr), sigma/ppm
  HF   -128.54710  31.11332  552.275
  LDA  -128.23348  30.99882  550.243
  PBE  -128.86643  31.08977  551.857
  LDAx -127.49074  30.95209  549.414
  PBEx -128.52013  31.07089  551.522
He sigma minus reference (ppm):
  HF   -0.036
  LDA  -1.133
  PBE  -0.211
  LDAx -1.640
  PBEx -0.299
  SIC-LDA +0.217 (sigma 60.153 ppm)
Ne sigma minus HF (ppm):
  LDA  -2.032
  PBE  -0.418
  LDAx -2.862
  PBEx -0.753
Exchange-only error: first order, actual (ppm)
  He LDAx -1.592 -1.603
  He PBEx -0.249 -0.263
  Ne LDAx -2.787 -2.862
  Ne PBEx -0.669 -0.753
He LDA-exchange self-interaction = 0.14172 hartree
Hydrogenic coefficient a = 0.08893 hartree
Hydrogenic limit = -1.578 ppm
Two-electron ion, Z=20: error = -1.579 ppm
Ne 1s2 self-interaction part = -1.550 ppm
Ne 2s2 self-interaction part = -0.254 ppm
Ne remaining part = -0.983 ppm
He force error changes sign at r = 0.49 bohr
He force error inside 0.5 bohr: +0.340 ppm
He force error outside 0.5 bohr: -1.971 ppm
He LDAx density error, r<0.5 bohr: -1.243 ppm
He LDAx density error, 0.5-1 bohr: -0.744 ppm
He LDAx density error, r>1 bohr: +0.384 ppm
He HF sigma from current rings = 59.900 ppm
Largest radial-Gaussian difference = 0.00049 ppm
all tests passed
```
